# The Dember photovoltage and its vanishing for equal mobilities: a numerical check

```python
# Dember photovoltage of an open-circuited, uniformly doped slab lit at x = 0.
# Result under test (front potential minus back potential):
#   V = (kT/e) (mu_n-mu_p)/(mu_n+mu_p) ln(sigma_front/sigma_back),
#   sigma = mu_n n + mu_p p, n = n0 + Delta, p = p0 + Delta,
# and V = 0 for equal mobilities when the faces carry no charge.
# Independent road: finite-volume solution of Poisson's equation, hole
# continuity and zero total current, with no assumption of local neutrality.
# Solver units: cm, s, potential in kT/e, densities in units of the doping.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

# Rough values for lightly doped n-type silicon; the lifetime is chosen short
# (good wafers have much longer ones, which make the voltage much smaller)
temperature = 300.0        # K
mu_n, mu_p = 1400.0, 450.0  # cm2/Vs
doping = 1e14              # cm^-3
n_intrinsic = 1e10         # cm^-3
eps_r = 11.7
lifetime = 2e-6            # s, electron and hole capture lifetimes
thickness = 300e-4         # cm
absorption_length = 10e-4  # cm
photon_flux = 1e18         # absorbed photons per cm2 and s
photon_energy = 1.6        # eV
charge = const.e
VT = const.k * temperature / charge
eps = eps_r * const.epsilon_0 / 100.0  # F/cm
ni = n_intrinsic / doping
n0 = (1 + np.sqrt(1 + 4 * ni**2)) / 2
p0 = ni**2 / n0
poisson_scale = eps * VT / (charge * doping)  # cm2

# Grid refined at both faces
nodes = 601
s_grid = np.linspace(-1, 1, nodes)
x = thickness / 2 * (1 + np.tanh(4 * s_grid) / np.tanh(4))
h = np.diff(x)
faces = np.concatenate(([0.0], (x[1:] + x[:-1]) / 2, [thickness]))
width = np.diff(faces)


def bernoulli(z):
    small = np.abs(z) < 1e-2
    safe = np.where(small, 1.0, z)
    series = 1 - z / 2 + z**2 / 12 - z**4 / 720 + z**6 / 30240
    return np.where(small, series, safe / (np.exp(safe) - 1))


def currents(y, mob_n, mob_p):
    """Electron and hole electric currents on edges, divided by e*doping."""
    psi = np.diff(y[:, 0])
    n, p = np.exp(y[:, 1]), np.exp(y[:, 2])
    bp, bm = bernoulli(psi), bernoulli(-psi)
    jn = VT * mob_n * (n[1:] * bp - n[:-1] * bm) / h
    jp = -VT * mob_p * (p[1:] * bm - p[:-1] * bp) / h
    return jn, jp


def residual(y, mob_n, mob_p, flux, surface_velocity, sheet):
    n, p = np.exp(y[:, 1]), np.exp(y[:, 2])
    jn, jp = currents(y, mob_n, mob_p)
    recomb = (n * p - ni**2) / (n + p + 2 * ni)
    light = -flux / doping * np.diff(np.exp(-faces / absorption_length))
    displacement = poisson_scale * np.diff(y[:, 0]) / h
    out = np.zeros((nodes, 3), dtype=complex)
    out[:, 0] = width * (p - n + 1)
    out[0, 0] += sheet / doping
    out[:-1, 0] += displacement
    out[1:, 0] -= displacement
    out[:, 1] = width * recomb / lifetime - light
    out[0, 1] += surface_velocity * recomb[0]
    out[-1, 1] += surface_velocity * recomb[-1]
    out[:-1, 1] += jp
    out[1:, 1] -= jp
    out[:-1, 2] = jn + jp
    out[-1, 2] = y[-1, 0]
    return out


def solve(start, mob_n, mob_p, flux, surface_velocity=0.0, sheet=0.0):
    """Damped Newton iteration; Jacobian by complex-step differentiation."""
    y = start.copy()
    args = (mob_n, mob_p, flux, surface_velocity, sheet)
    index = np.arange(nodes)
    for _ in range(300):
        res = residual(y, *args).real.ravel()
        entries = []
        row_max = np.zeros(3 * nodes)
        for k in range(3):
            for c in range(3):
                yc = y.astype(complex)
                yc[c::3, k] += 1e-30j
                d = residual(yc, *args).imag / 1e-30
                node = index + ((c - index + 1) % 3) - 1
                ok = (node >= 0) & (node < nodes)
                for q in range(3):
                    row, col = 3 * index[ok] + q, 3 * node[ok] + k
                    entries.append((row, col, d[ok, q]))
                    row_max[row] = np.maximum(row_max[row], np.abs(d[ok, q]))
        band = np.zeros((11, 3 * nodes))
        for row, col, val in entries:
            band[5 + row - col, col] = val / row_max[row]
        step = -solve_banded((5, 5), band, res / row_max).reshape(nodes, 3)
        largest = np.max(np.abs(step))
        y += step * min(1.0, 2.0 / max(largest, 1e-300))
        if largest < 1e-8:
            return y
    raise RuntimeError("Newton iteration did not converge")


def guess(flux):
    diff = 2 * VT * mu_n * mu_p / (mu_n + mu_p)
    length = np.sqrt(diff * lifetime)
    excess = flux * length / diff / doping * np.exp(-x / length)
    return np.column_stack((0 * x, np.log(n0 + excess), np.log(p0 + excess)))


def voltage(y):
    return VT * (y[0, 0] - y[-1, 0])


def end_excess(y):
    return np.exp(y[0, 2]) - p0, np.exp(y[-1, 2]) - p0


def dember(mob_n, mob_p, front, back):
    sig = [mob_n * (n0 + d) + mob_p * (p0 + d) for d in (front, back)]
    return VT * (mob_n - mob_p) / (mob_n + mob_p) * np.log(sig[0] / sig[1])


# Symbolic test: zero-current condition combined with Gauss's law
X, N, EPS, MN, MP, TT = sp.symbols("x N eps mu_n mu_p T", positive=True)
nf, ef = sp.Function("n")(X), sp.Function("E")(X)
pf = nf - N + EPS * sp.diff(ef, X)
DN, DP = MN * TT, MP * TT
sig_f = MN * nf + MP * pf
total = sig_f * ef + DN * sp.diff(nf, X) - DP * sp.diff(pf, X)
lam2 = EPS * (DN + DP) / (2 * sig_f)
field_form = sig_f * (ef - lam2 * sp.diff(ef, X, 2)
                      + (DN - DP) * sp.diff(nf + pf, X) / (2 * sig_f))
assert sp.simplify(sp.expand(total - field_form)) == 0

# Main solution and comparison with the formula
lit = solve(guess(photon_flux), mu_n, mu_p, photon_flux)
front, back = end_excess(lit)
V_full, V_formula = voltage(lit), dember(mu_n, mu_p, front, back)
assert V_full > 0 and abs(V_full / V_formula - 1) < 2e-3

# Only the end values matter: integrate the field of a non-monotonic profile
def bumpy_field(u):
    d = back + (front - back) * (1 - u)**2 + front * np.sin(np.pi * u)**2
    slope = (-2 * (front - back) * (1 - u)
             + front * np.pi * np.sin(2 * np.pi * u))
    diffusion = VT * mu_n * slope - VT * mu_p * slope
    return -diffusion / (mu_n * (n0 + d) + mu_p * (p0 + d))
V_bumpy = quad(bumpy_field, 0, 1, epsabs=1e-13, limit=200)[0]
assert abs(V_bumpy - V_formula) < 1e-9

# Exchanged and equal mobilities
swapped = solve(guess(photon_flux), mu_p, mu_n, photon_flux)
V_swapped = voltage(swapped)
V_swapped_formula = dember(mu_p, mu_n, *end_excess(swapped))
assert V_swapped < 0 and abs(V_swapped / V_swapped_formula - 1) < 2e-3
equal = solve(lit, mu_p, mu_p, photon_flux)
V_equal = voltage(equal)
front_eq, back_eq = end_excess(equal)
assert front_eq > 2 * back_eq and abs(V_equal) < 1e-6 * V_full

# Weak-light and strong-light limits
weak_flux, strong_flux = photon_flux * 1e-3, photon_flux * 1e2
weak = solve(guess(weak_flux), mu_n, mu_p, weak_flux)
strong = solve(guess(strong_flux), mu_n, mu_p, strong_flux)
wf, wb = end_excess(weak)
sf, sb = end_excess(strong)
V_weak, V_strong = voltage(weak), voltage(strong)
V_weak_limit = VT * (mu_n - mu_p) * (wf - wb) / (mu_n * n0)
V_strong_limit = VT * (mu_n - mu_p) / (mu_n + mu_p) * np.log(sf / sb)
assert abs(V_weak / dember(mu_n, mu_p, wf, wb) - 1) < 2e-3
assert abs(V_strong / dember(mu_n, mu_p, sf, sb) - 1) < 2e-3
assert abs(V_weak / V_weak_limit - 1) < 1e-2
assert abs(V_strong / V_strong_limit - 1) < 2e-2

# Common particle flux and ambipolar diffusivity
n_lit, p_lit = np.exp(lit[:, 1]), np.exp(lit[:, 2])
jn, jp = currents(lit, mu_n, mu_p)
nm, pm = (n_lit[1:] + n_lit[:-1]) / 2, (p_lit[1:] + p_lit[:-1]) / 2
Dn, Dp = VT * mu_n, VT * mu_p
Da_formula = (nm + pm) * Dn * Dp / (nm * Dn + pm * Dp)
Da_solution = -jp * h / np.diff(p_lit)
xm = (x[1:] + x[:-1]) / 2
inside = (xm > 15e-4) & (xm < 250e-4)
assert np.max(np.abs(Da_solution / Da_formula - 1)[inside]) < 1e-2
mid = np.argmin(np.abs(xm - 100e-4))

# Reading between electron-selective contacts
V_selective = V_full - VT * np.log(n_lit[0] / n_lit[-1])
V_from_current = np.sum(h * jn / (mu_n * np.sqrt(n_lit[1:] * n_lit[:-1])))
assert abs(V_from_current / V_selective - 1) < 5e-3
V_selective_equal = V_equal - VT * (equal[0, 1] - equal[-1, 1])

# Fast recombination holds both faces near equilibrium: voltage collapses
pinned = solve(lit, mu_n, mu_p, photon_flux, surface_velocity=1e7)
V_pinned = voltage(pinned)
peak_pinned = np.max(np.exp(pinned[:, 2])) - p0
assert peak_pinned > 0.1 and abs(V_pinned) < 0.1 * V_full

# Surface charge on the lit face: photovoltage is light minus dark
sheet = -1e10  # elementary charges per cm2
flat = np.column_stack((0 * x, 0 * x + np.log(n0), 0 * x + np.log(p0)))
V_dark_sheet = voltage(solve(flat, mu_n, mu_p, 0.0, sheet=sheet))
V_lit_sheet = voltage(solve(lit, mu_n, mu_p, photon_flux, sheet=sheet))
V_eq_sheet = voltage(solve(equal, mu_p, mu_p, photon_flux, sheet=sheet))
photo_sheet = V_lit_sheet - V_dark_sheet
photo_eq_sheet = V_eq_sheet - V_dark_sheet
assert photo_sheet > V_full and photo_eq_sheet > 5e-3

# Sizes of other neglected effects
field = -VT * np.diff(lit[:, 0]) / h
peak_edge = np.argmax(np.abs(field))
shift_mobility = dember(0.9 * mu_n, mu_p, front, back) - V_formula
power = photon_flux * photon_energy * charge
heat_drop = power * thickness / 1.5       # rough conductivity 1.5 W/(cm K)
thermo = 1e-3 * heat_drop                 # rough Seebeck size 1 mV/K
mass = 1.08 * const.m_e                   # rough density-of-states mass
Nc = 2 * (2 * np.pi * mass * const.k * temperature / const.h**2)**1.5 * 1e-6
zf = n_lit[0] * doping / Nc
degeneracy = float(mp.polylog(1.5, -zf) / mp.polylog(0.5, -zf) - 1)
auger = 4e-31 * (n_lit[0] * doping)**2 * lifetime  # rough 4e-31 cm6/s
screen = [np.sqrt(poisson_scale * (mu_n + mu_p) / (2 * (mu_n * a + mu_p * b)))
          for a, b in ((n0, p0), (n_lit[0], p_lit[0]))]

print(f"temperature {temperature:.0f} K; kT/e {VT*1e3:.3f} mV")
print(f"mobilities n, p: {mu_n:.0f}, {mu_p:.0f} cm2/Vs")
print(f"diffusivities n, p: {Dn:.2f}, {Dp:.2f} cm2/s")
print(f"doping {doping:.1e}, intrinsic density {n_intrinsic:.1e} cm^-3")
print(f"relative permittivity {eps_r:.1f}; lifetime {lifetime*1e6:.1f} us")
print(f"thickness {thickness*1e4:.0f} um")
print(f"absorption length {absorption_length*1e4:.0f} um")
print(f"absorbed photon flux {photon_flux:.1e} cm^-2 s^-1")
print(f"photon energy {photon_energy:.1f} eV; power {power:.3f} W/cm2")
print(f"excess density front {front*doping:.4e} cm^-3")
print(f"excess density back {back*doping:.4e} cm^-3")
sigma_ratio = ((mu_n*(n0+front) + mu_p*(p0+front))
               / (mu_n*(n0+back) + mu_p*(p0+back)))
print(f"conductivity ratio front/back {sigma_ratio:.4f}")
print(f"mobility factor {(mu_n-mu_p)/(mu_n+mu_p):.4f}")
print(f"Dember voltage, full solution {V_full*1e3:.3f} mV")
print(f"Dember voltage, formula {V_formula*1e3:.3f} mV")
print(f"relative difference, grid error included {abs(V_full/V_formula-1):.1e}")
print(f"formula voltage in atomic units {V_formula*charge/const.value('Hartree energy'):.3e}")
print(f"non-monotonic profile, same ends {V_bumpy*1e3:.3f} mV")
print(f"exchanged mobilities, full solution {V_swapped*1e3:.3f} mV")
print(f"exchanged mobilities, formula {V_swapped_formula*1e3:.3f} mV")
print(f"equal mobilities (both {mu_p:.0f} cm2/Vs): |V| {abs(V_equal)*1e3:.1e} mV")
print(f"equal case excess front {front_eq*doping:.3e} cm^-3")
print(f"equal case excess back {back_eq*doping:.3e} cm^-3")
print(f"weak light {weak_flux:.0e} cm^-2 s^-1: V {V_weak*1e3:.5f} mV")
print(f"weak-light limit formula {V_weak_limit*1e3:.5f} mV")
print(f"strong light {strong_flux:.0e} cm^-2 s^-1: V {V_strong*1e3:.3f} mV")
print(f"strong-light limit formula {V_strong_limit*1e3:.3f} mV")
print(f"ambipolar D near 100 um, solution {Da_solution[mid]:.3f} cm2/s")
print(f"ambipolar D near 100 um, formula {Da_formula[mid]:.3f} cm2/s")
print(f"field-equation length lambda, dark {screen[0]*1e4:.3f} um")
print(f"field-equation length lambda, lit front {screen[1]*1e4:.3f} um")
print(f"electron-selective contacts read {V_selective*1e3:.3f} mV")
print(f"same from current integral {V_from_current*1e3:.3f} mV")
print(f"same contacts, equal mobilities {V_selective_equal*1e3:.3f} mV")
print(f"recombining faces (1e7 cm/s): V {V_pinned*1e3:.3f} mV")
print(f"recombining faces, peak excess {peak_pinned*doping:.2e} cm^-3")
print(f"surface charge {sheet:.0e} e/cm2: dark V {V_dark_sheet*1e3:.2f} mV")
print(f"surface charge: lit V {V_lit_sheet*1e3:.2f} mV")
print(f"surface charge: photovoltage {photo_sheet*1e3:.2f} mV")
print(f"same, equal mobilities {photo_eq_sheet*1e3:.2f} mV")
print(f"10% doping difference, potential scale {VT*np.log(1.1)*1e3:.2f} mV")
print(f"shift for 10% lower electron mobility {shift_mobility*1e3:.2f} mV")
print(f"temperature drop bound {heat_drop*1e3:.2f} mK")
print(f"thermoelectric voltage size {thermo*1e3:.4f} mV")
print(f"degeneracy correction to D/mu {degeneracy:.1e} (relative)")
print(f"Auger rate times lifetime {auger:.1e}")
print(f"largest field, main case (uncharged, non-recombining faces) {abs(field[peak_edge]):.3f} V/cm")
print(f"depth of largest field, main case {xm[peak_edge]*1e4:.1f} um")
print(f"main-case field / rough breakdown field 0.3 MV/cm {abs(field[peak_edge])/3e5:.1e}")
print("done: every assertion held")
```

Running it gives:

```
temperature 300 K; kT/e 25.852 mV
mobilities n, p: 1400, 450 cm2/Vs
diffusivities n, p: 36.19, 11.63 cm2/s
doping 1.0e+14, intrinsic density 1.0e+10 cm^-3
relative permittivity 11.7; lifetime 2.0 us
thickness 300 um
absorption length 10 um
absorbed photon flux 1.0e+18 cm^-2 s^-1
photon energy 1.6 eV; power 0.256 W/cm2
excess density front 4.0706e+14 cm^-3
excess density back 6.7648e+12 cm^-3
conductivity ratio front/back 5.8556
mobility factor 0.5135
Dember voltage, full solution 23.462 mV
Dember voltage, formula 23.463 mV
relative difference, grid error included 2.7e-05
formula voltage in atomic units 8.622e-04
non-monotonic profile, same ends 23.463 mV
exchanged mobilities, full solution -30.021 mV
exchanged mobilities, formula -30.022 mV
equal mobilities (both 450 cm2/Vs): |V| 2.1e-14 mV
equal case excess front 4.739e+14 cm^-3
equal case excess back 4.443e+12 cm^-3
weak light 1e+15 cm^-2 s^-1: V 0.05984 mV
weak-light limit formula 0.06000 mV
strong light 1e+20 cm^-2 s^-1: V 36.532 mV
strong-light limit formula 36.883 mV
ambipolar D near 100 um, solution 15.262 cm2/s
ambipolar D near 100 um, formula 15.261 cm2/s
field-equation length lambda, dark 0.332 um
field-equation length lambda, lit front 0.132 um
electron-selective contacts read -16.815 mV
same from current integral -16.815 mV
same contacts, equal mobilities -44.049 mV
recombining faces (1e7 cm/s): V 0.485 mV
recombining faces, peak excess 4.53e+13 cm^-3
surface charge -1e+10 e/cm2: dark V -102.69 mV
surface charge: lit V 2.80 mV
surface charge: photovoltage 105.49 mV
same, equal mobilities 83.38 mV
10% doping difference, potential scale 2.46 mV
shift for 10% lower electron mobility -1.57 mV
temperature drop bound 5.13 mK
thermoelectric voltage size 0.0051 mV
degeneracy correction to D/mu 6.4e-06 (relative)
Auger rate times lifetime 2.1e-07
largest field, main case (uncharged, non-recombining faces) 1.369 V/cm
depth of largest field, main case 43.5 um
main-case field / rough breakdown field 0.3 MV/cm 4.6e-06
done: every assertion held
```
